## How a current-driven hop responds to current, damping and temperature

A Co adatom in an fcc site of Cu(111) vibrates under the tip of a scanning tunnelling microscope and hops towards an hcp site when its lateral mode has gained $n$ quanta. The current is doubled, the damping is doubled, or the sample is warmed. How does the hopping rate $R$ change?

### Model

The mode is a harmonic ladder of spacing $\hbar\omega$, and reaching level $n$ counts as a hop. The steps $m\to m+1$ and $m\to m-1$ have rates $(m+1)G_u$ and $mG_d$, with

$$G_u=\frac{\eta I}{e}+n_{th}\gamma,\qquad G_d=\frac{\eta I}{e}+(n_{th}+1)\gamma .$$

Here $I$ is the current magnitude, $e>0$ the elementary charge, $\eta$ the excitation probability per electron from the ground level, $\gamma$ the damping rate and $n_{th}=1/(e^{\hbar\omega/k_BT}-1)$. Each change below leaves the other parameters fixed.

Let $t_m$ be the mean time for first passage from $m$ to $m+1$. A downward step must be made good, so

$$(m+1)G_ut_m=1+mG_dt_{m-1}.$$

With $r=G_u/G_d$, iteration from $t_0=1/G_u$ gives

$$\frac1R=\sum_{m=0}^{n-1}t_m=\frac1{G_u}\sum_{m=0}^{n-1}\frac{1}{m+1}\sum_{k=0}^{m}r^{-k}. \tag{1}$$

For $r\ll1$ the term $m=k=n-1$ dominates:

$$R\simeq nG_u\,r^{\,n-1}=nG_u\,e^{-(n-1)\hbar\omega/k_BT_v},\qquad k_BT_v=\frac{\hbar\omega}{\ln(G_d/G_u)} .$$

If also $G_u\ll\gamma$, then $G_d\simeq\gamma$ and

$$R\simeq\frac{n\,(\eta I/e+n_{th}\gamma)^n}{\gamma^{\,n-1}}. \tag{2}$$

For $n_{th}\ll\eta I/(e\gamma)\ll1$ this is the power law $R\propto I^n$.

### Prediction by reasoning

Start cold, where electrons supply the quanta.

- **Current doubled.** Each of the $n$ upward steps becomes twice as fast relative to damping or time: $R$ rises by $2^n$.
- **Damping doubled.** The population of level $n-1$ falls by $2^{n-1}$, while the last upward step keeps its rate: $R$ falls by $2^{n-1}$, not $2^n$.
- **Sample warmed.** Thermal quanta add to $G_u$: $R$ rises by $(1+n_{th}\gamma e/\eta I)^n$, with $n_{th}$ taken at the higher temperature.
- **Current doubled on the warm sample.** The thermal part of $G_u$ does not double, so $R$ rises by less than $2^n$.

### Calculation

Take $I=$ 10 nA and $T=$ 5 K, with assumed model parameters $\hbar\omega=$ 8 meV, $n=$ 4, $\eta=$ 0.001 and $\gamma=$ 10¹¹ s$^{-1}$. Then $\eta I/(e\gamma)=$ 6.24 × 10⁻⁴ and $n_{th}=$ 8.64 × 10⁻⁹, so the power-law conditions hold. Equation (1) gives $R=$ 0.0605 s$^{-1}$.

The table compares the factors by which $R$ is multiplied.

| Change | Equation (2) | Equation (1) |
|---|---|---|
| $I$ doubled at 5 K | 16.00 | 15.95 |
| $\gamma$ doubled at 5 K | 0.1250 | 0.1252 |
| $T$ raised from 5 K to 12 K | 8.350 | 8.331 |
| $I$ doubled at 12 K | 6.363 | 6.342 |

The columns agree within 1 %. Warming raises $T_v$ from 12.6 K to 13.6 K. In the last row the effective exponent, $\ln(\text{factor})/\ln2$, is 2.67 instead of 4: in this model, reading the number of quanta from the current exponent on the warm sample would give too small a value.